# Strong-field ionization from Volkov states and its tunnelling limit: a program that tests the result

```python
"""Strong-field ionization of a zero-range well, tested in atomic units.

Result under test: the Volkov-state amplitude has the saddle-point weight
exp(-Phi) at zero momentum, with Phi -> 2 kappa^3/(3 F) when
gamma = kappa*omega/F -> 0.
Symbols: binding energy kappa^2/2; field F cos(omega t) along z;
vector potential A = -(F/omega) sin(omega t); final momentum (p_par, p_perp);
S = action integral of [(p+A)^2 + kappa^2]/2 from time 0.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.special import spherical_jn


def action(phase, p_par, p_perp, field, omega, kappa):
    """S at omega*t = phase; valid for complex phase."""
    up = field**2 / (4 * omega**2)
    mean_energy = (p_par**2 + p_perp**2 + kappa**2) / 2 + up
    return (mean_energy * phase / omega
            + p_par * field / omega**2 * (np.cos(phase) - 1)
            - up / (2 * omega) * np.sin(2 * phase))


def saddle_phases(p_par, p_perp, field, omega, kappa):
    k_eff = np.sqrt(kappa**2 + p_perp**2)
    first = np.arcsin(omega / field * (p_par + 1j * k_eff))
    return first, np.pi - np.conj(first)


def saddle_sum(p_par, p_perp, field, omega, kappa):
    total = 0
    for phase in saddle_phases(p_par, p_perp, field, omega, kappa):
        velocity = p_par - field / omega * np.sin(phase)
        curvature = -velocity * field * np.cos(phase)
        total += (np.sqrt(2 * np.pi / (-1j * curvature))
                  * np.exp(1j * action(phase, p_par, p_perp,
                                       field, omega, kappa)))
    return total


def cycle_integral(p_par, p_perp, field, omega, kappa, points=65536):
    """Direct integral of exp(iS) over one period (periodic integrand)."""
    phase = 2 * np.pi * np.arange(points) / points
    values = np.exp(1j * action(phase, p_par, p_perp, field, omega, kappa))
    return values.mean() * 2 * np.pi / omega


def keldysh_exponent(field, omega, kappa):
    g = kappa * omega / field
    return kappa**2 / omega * ((1 + 1 / (2 * g**2)) * np.arcsinh(g)
                               - np.sqrt(1 + g**2) / (2 * g))


# Volkov state: substitute into the Schroedinger equation without the well
x, z, t, p, q = sp.symbols("x z t p q", real=True)
f, w, g = sp.symbols("f w g", positive=True)
vector_pot = -f / w * sp.sin(w * t)
volkov_action = ((p**2 + q**2) / 2 * t + f**2 * t / (4 * w**2)
                 + p * f / w**2 * (sp.cos(w * t) - 1)
                 - f**2 / (8 * w**3) * sp.sin(2 * w * t))
volkov = sp.exp(sp.I * (q * x + (p + vector_pot) * z - volkov_action))
residual = (sp.I * sp.diff(volkov, t)
            + (sp.diff(volkov, x, 2) + sp.diff(volkov, z, 2)) / 2
            - z * f * sp.cos(w * t) * volkov) / volkov
residual = sp.simplify(sp.expand_trig(sp.expand(sp.simplify(residual))))
assert residual == 0

# Small-gamma series of 2 gamma^2 times the bracket in the exponent
bracket = (2 * g**2 + 1) * sp.asinh(g) - g * sp.sqrt(1 + g**2)
series = sp.series(bracket, g, 0, 6).removeO()
target = 2 * g**2 * sp.Rational(2, 3) * g * (1 - g**2 / 10)
assert sp.expand(series - target) == 0

# Model parameters of the worked example
kappa, field, omega = 1.0, 0.06, 0.02
p_par, p_perp = 0.3, 0.1
gamma = kappa * omega / field
up = field**2 / (4 * omega**2)
photons = ((p_par**2 + p_perp**2 + kappa**2) / 2 + up) / omega
assert abs(photons - round(photons)) < 1e-10

# Momentum wave function and dipole element from their radial integrals
k_test = 0.7


def bound_state(r):
    return np.sqrt(kappa / (2 * np.pi)) * np.exp(-kappa * r) / r


def phi(k_squared):
    return np.sqrt(kappa) / (np.pi * (k_squared + kappa**2))


def phi_gradient_z(kz, k_squared):
    return -2 * kz * np.sqrt(kappa) / (np.pi * (k_squared + kappa**2)**2)


norm = (2 * np.pi)**-1.5
phi_quad = 4 * np.pi * norm * quad(
    lambda r: r**2 * spherical_jn(0, k_test * r) * bound_state(r),
    0, 50, limit=200)[0]
dipole_quad = -4j * np.pi * norm * quad(
    lambda r: r**3 * spherical_jn(1, k_test * r) * bound_state(r),
    0, 50, limit=200)[0]
assert abs(phi_quad - phi(k_test**2)) < 1e-8
assert abs(dipole_quad - 1j * phi_gradient_z(k_test, k_test**2)) < 1e-8

# Length form against well-potential form, and against the saddle sum
args = (p_par, p_perp, field, omega, kappa)
direct = cycle_integral(*args)
amp_well = 1j * np.sqrt(kappa) / (2 * np.pi) * direct
phase_grid = 2 * np.pi * np.arange(65536) / 65536
kz = p_par - field / omega * np.sin(phase_grid)
element = 1j * field * np.cos(phase_grid) * phi_gradient_z(
    kz, kz**2 + p_perp**2)
amp_length = (-1j * np.mean(element * np.exp(1j * action(phase_grid, *args)))
              * 2 * np.pi / omega)
assert abs(amp_length / amp_well - 1) < 1e-7
amp_saddle = 1j * np.sqrt(kappa) / (2 * np.pi) * saddle_sum(*args)
saddle_error = abs(amp_saddle / amp_well - 1)
# neglected terms are of relative order F/kappa^3
assert saddle_error < 0.03

# Exponent measured from direct integrals: slope against 1/F at fixed gamma
slope_rows = []
for g_val in (1.0, 0.5, 0.2, 0.1):
    inverse_fields, logs, errors = [], [], []
    for wanted in (0.05, 0.04):
        shell = kappa**2 / 2 * (1 + 1 / (2 * g_val**2))
        n_even = 2 * round(shell / (g_val * wanted / kappa) / 2)
        om = shell / n_even
        fl = kappa * om / g_val
        weight = abs(cycle_integral(0.0, 0.0, fl, om, kappa))**2
        predicted = (8 * np.pi / (kappa * fl * np.sqrt(1 + g_val**2))
                     * np.exp(-keldysh_exponent(fl, om, kappa)))
        inverse_fields.append(1 / fl)
        logs.append(np.log(weight * fl))
        errors.append(abs(weight / predicted - 1))
    slope = (logs[1] - logs[0]) / (inverse_fields[1] - inverse_fields[0])
    formula_slope = -keldysh_exponent(1.0, g_val / kappa, kappa)
    # residual slope error is of order F^2
    assert abs(slope - formula_slope) < 0.003
    assert errors[1] < errors[0] < 0.04
    slope_rows.append((g_val, slope, formula_slope))
assert abs(slope_rows[-1][1] + 2 * kappa**3 / 3) < 0.003

# Saddle action: zero-momentum value and momentum coefficients


def suppression(a, b):
    first = saddle_phases(a, b, field, omega, kappa)[0]
    return 2 * np.imag(action(first, a, b, field, omega, kappa))


exponent = keldysh_exponent(field, omega, kappa)
static_exponent = 2 * kappa**3 / (3 * field)
corrected = static_exponent * (1 - gamma**2 / 10)
imag_time = np.arcsinh(gamma) / omega
imag_action = quad(lambda s: kappa**2 - (field / omega
                   * np.sinh(omega * s))**2, 0, imag_time)[0]
assert abs(imag_action - exponent) < 1e-9
assert abs(suppression(0.0, 0.0) - exponent) < 1e-9
step = 0.01
fd_par = (suppression(step, 0.0) - suppression(0.0, 0.0)) / step**2
fd_perp = (suppression(0.0, step) - suppression(0.0, 0.0)) / step**2
c_par = (np.arcsinh(gamma) - gamma / np.sqrt(1 + gamma**2)) / omega
c_perp = np.arcsinh(gamma) / omega
assert abs(fd_par / c_par - 1) < 1e-3
assert abs(fd_perp / c_perp - 1) < 1e-3

# Static triangular barrier
exit_point = kappa**2 / (2 * field)
barrier = 2 * quad(lambda s: np.sqrt(max(kappa**2 - 2 * field * s, 0.0)),
                   0, exit_point)[0]
assert abs(barrier - static_exponent) < 1e-6

# Constant field: complex resonance energy from the Green function at the
# well, with the time contour rotated by -30 degrees and t = u^2 exp(-i pi/6)


def resonance_energy(static_field):
    u = np.linspace(-16, 16, 6401)
    time = u**2 * np.exp(-1j * np.pi / 6)
    measure = (u[1] - u[0]) * np.exp(-1j * np.pi / 12)
    free_part = 0.5j * kappa**2 * np.sqrt(2 * np.pi / (1j * kappa**2))
    energy = -kappa**2 / 2 + 0j
    for _ in range(12):
        kernel = np.exp(1j * energy * time
                        - 1j * static_field**2 * time**3 / 24)
        value = measure * np.sum(
            1j * (energy - static_field**2 * time**2 / 8) * kernel)
        slope_e = 0.5j * measure * np.sum(kernel)
        energy -= (value + free_part) / slope_e
    assert abs(value + free_part) < 1e-12
    return energy


def tunnel_rate(static_field):
    return (static_field / (2 * kappa)
            * np.exp(-2 * kappa**3 / (3 * static_field)))


rates = {s: -2 * resonance_energy(s).imag for s in (0.08, 0.06, 0.04)}
ratios = {s: rates[s] / tunnel_rate(s) for s in rates}
extrapolated = 2 * ratios[0.04] - ratios[0.08]
# linear extrapolation leaves an error of order F^2
assert abs(extrapolated - 1) < 0.03
assert abs(ratios[0.04] - 1) < abs(ratios[0.08] - 1)

au_time = physical_constants["atomic unit of time"][0]
hartree_ev = physical_constants["Hartree energy in eV"][0]
ph1, ph2 = saddle_phases(*args)
print(f"kappa = {kappa:.3f} a.u.")
print(f"field amplitude F = {field:.3f} a.u.")
print(f"angular frequency omega = {omega:.3f} a.u.")
print(f"Keldysh parameter gamma = {gamma:.5f} (dimensionless)")
print(f"binding energy = {kappa**2/2:.4f} hartree"
      f" = {kappa**2/2*hartree_ev:.3f} eV")
print(f"ponderomotive energy = {up:.4f} hartree")
print(f"imaginary saddle time at p=0 = {imag_time:.4f} a.u.")
print(f"static estimate kappa/F = {kappa/field:.4f} a.u.")
print(f"full exponent Phi = {exponent:.5f} (dimensionless)")
print(f"static exponent 2kappa^3/3F = {static_exponent:.5f}")
print(f"exponent with -gamma^2/10 term = {corrected:.5f}")
print(f"exp(-Phi) = {np.exp(-exponent):.5e}")
print(f"exp(-static exponent) = {np.exp(-static_exponent):.5e}")
print(f"ratio of these weights = {np.exp(static_exponent-exponent):.4f}")
print(f"kappa^3 gamma^2/(15F) = {kappa**3*gamma**2/(15*field):.4f}")
print(f"barrier exit = {exit_point:.4f} bohr")
print(f"barrier integral = {barrier:.5f} (dimensionless)")
print(f"p_par^2 coefficient = {c_par:.5f} a.u.,"
      f" small-gamma form {gamma**3/(3*omega):.5f}")
print(f"p_perp^2 coefficient = {c_perp:.5f} a.u.,"
      f" small-gamma form {kappa/field:.5f}")
print(f"rms width p_par (quadratic Phi) = {1/np.sqrt(2*c_par):.4f} a.u.")
print(f"rms width per transverse axis (quadratic Phi) = {1/np.sqrt(2*c_perp):.4f} a.u.")
print(f"test momentum p_par = {p_par:.2f}, p_perp = {p_perp:.2f} a.u.")
print(f"photon number n = {photons:.6f}")
print(f"saddle phase 1 = {ph1.real:.5f} + {ph1.imag:.5f} i rad")
print(f"saddle phase 2 = {ph2.real:.5f} + {ph2.imag:.5f} i rad")
print(f"|M| per cycle, well form = {abs(amp_well):.6e} a.u.")
print(f"|M| per cycle, length form = {abs(amp_length):.6e} a.u.")
print(f"|M| per cycle, two saddles = {abs(amp_saddle):.6e} a.u.")
print(f"relative error of complex saddle sum = {saddle_error:.5f}")
for g_val, slope, formula_slope in slope_rows:
    print(f"gamma {g_val:.1f}: slope vs 1/F = {slope:.5f} a.u.,"
          f" formula {formula_slope:.5f}")
print(f"static-limit slope -2kappa^3/3 = {-2*kappa**3/3:.5f} a.u.")
for s in rates:
    print(f"constant F {s:.2f} a.u.: resonance rate {rates[s]:.5e},"
          f" tunnel formula {tunnel_rate(s):.5e} a.u.,"
          f" ratio {ratios[s]:.4f}")
print(f"ratio extrapolated to F=0 = {extrapolated:.4f}")
print(f"tunnel rate at F=0.06 a.u. = {tunnel_rate(field)/au_time:.4e} s^-1")
print(f"resonance rate at F=0.06 a.u. = {rates[0.06]/au_time:.4e} s^-1")
print("done: every assertion held")
```

It prints:

```
kappa = 1.000 a.u.
field amplitude F = 0.060 a.u.
angular frequency omega = 0.020 a.u.
Keldysh parameter gamma = 0.33333 (dimensionless)
binding energy = 0.5000 hartree = 13.606 eV
ponderomotive energy = 2.2500 hartree
imaginary saddle time at p=0 = 16.3725 a.u.
static estimate kappa/F = 16.6667 a.u.
full exponent Phi = 10.99185 (dimensionless)
static exponent 2kappa^3/3F = 11.11111
exponent with -gamma^2/10 term = 10.98765
exp(-Phi) = 1.68384e-05
exp(-static exponent) = 1.49453e-05
ratio of these weights = 1.1267
kappa^3 gamma^2/(15F) = 0.1235
barrier exit = 8.3333 bohr
barrier integral = 11.11111 (dimensionless)
p_par^2 coefficient = 0.56112 a.u., small-gamma form 0.61728
p_perp^2 coefficient = 16.37251 a.u., small-gamma form 16.66667
rms width p_par (quadratic Phi) = 0.9440 a.u.
rms width per transverse axis (quadratic Phi) = 0.1748 a.u.
test momentum p_par = 0.30, p_perp = 0.10 a.u.
photon number n = 140.000000
saddle phase 1 = 0.09492 + 0.33046 i rad
saddle phase 2 = 3.04667 + 0.33046 i rad
|M| per cycle, well form = 1.050118e-02 a.u.
|M| per cycle, length form = 1.050118e-02 a.u.
|M| per cycle, two saddles = 1.062626e-02 a.u.
relative error of complex saddle sum = 0.01191
gamma 1.0: slope vs 1/F = -0.61383 a.u., formula -0.61495
gamma 0.5: slope vs 1/F = -0.65041 a.u., formula -0.65120
gamma 0.2: slope vs 1/F = -0.66329 a.u., formula -0.66403
gamma 0.1: slope vs 1/F = -0.66526 a.u., formula -0.66600
static-limit slope -2kappa^3/3 = -0.66667 a.u.
constant F 0.08 a.u.: resonance rate 8.49656e-06, tunnel formula 9.61478e-06 a.u., ratio 0.8837
constant F 0.06 a.u.: resonance rate 4.08256e-07, tunnel formula 4.48360e-07 a.u., ratio 0.9106
constant F 0.04 a.u.: resonance rate 1.08446e-09, tunnel formula 1.15555e-09 a.u., ratio 0.9385
ratio extrapolated to F=0 = 0.9933
tunnel rate at F=0.06 a.u. = 1.8536e+10 s^-1
resonance rate at F=0.06 a.u. = 1.6878e+10 s^-1
done: every assertion held
```
